# Can a better doping profile beat the field limit on the full well of a slab photodiode?

**Question**

I am sizing a pinned photodiode whose n-type storage region is a vertical slab. It is 3 µm deep and 1 µm long, and its two broad walls are 0.2 µm apart. After reset the slab is fully depleted. I use a model semiconductor with an assumed relative permittivity of 12, and I assume that the outward field at the slab's surface may nowhere exceed 3 × 10⁵ V/cm.

I would like to store 200000 electrons. A colleague says that no doping profile will do it, because the capacity from empty to charge-neutral obeys

$$N\le \frac{\varepsilon E_{\max}S}{q},$$

where $S$ is the whole surface area of the storage region. Why do the profile and the shape drop out? Does the bound rest on Gauss's law alone, or can it be reached another way? And could a real profile in my slab get to the limit, or is the bound too generous?

---

**Answer**

Your colleague is right. For your slab the bound is 1.51 × 10⁵ electrons, which is below your target. The profile drops out because the capacity is fixed by the total charge of the empty region, and that total is tied to the field on the surface. Below are a derivation from Gauss's law, a second one from a minimum principle, and a donor arrangement that reaches the bound in your geometry.

## Definitions

Let $\Omega$ be the storage region and $S$ the area of its boundary. The unit normal $\mathbf n$ points out of $\Omega$, and $q>0$ is the elementary charge. Surface fields are taken on the inner side of the boundary, in the semiconductor, where the permittivity is $\varepsilon$. Any charge at an adjoining oxide interface therefore lies outside $\Omega$.

"Empty" means that $\Omega$ holds no mobile carriers. Its charge density is then that of the ionised dopants,

$$\rho=q\,(N_D-N_A),\qquad Q=\int_\Omega \rho\,dV ,$$

with donor density $N_D$ and acceptor density $N_A$, both free to vary in space.

"Charge-neutral" means that the total charge in $\Omega$ is zero. If the dopants keep their charge during filling, $N$ stored electrons change the total to $Q-qN$. Neutrality thus gives

$$N=\frac{Q}{q}.$$

Local neutrality at each point is not required. The field condition is applied to the empty state:

$$\mathbf E\cdot\mathbf n\le E_{\max}\quad\text{everywhere on the boundary.}$$

What remains is to show that $Q\le\varepsilon E_{\max}S$.

## Derivation 1: count the flux

Gauss's law in local form is

$$\nabla\cdot(\varepsilon\mathbf E)=\rho .$$

Integrate it over $\Omega$ and apply the divergence theorem:

$$Q=\int_\Omega\nabla\cdot(\varepsilon\mathbf E)\,dV=\oint_{\partial\Omega}\varepsilon\,\mathbf E\cdot\mathbf n\,dA .$$

The integrand on the right is at most $\varepsilon E_{\max}$ at each surface point, so

$$Q\le\varepsilon E_{\max}\oint_{\partial\Omega}dA=\varepsilon E_{\max}S .$$

Division by $q$ gives

$$\boxed{N\le\frac{\varepsilon E_{\max}S}{q}}$$

The volume integral retains the total dopant charge and discards its arrangement. That is why the profile does not appear. Charges outside $\Omega$ can redistribute the flux over the surface, but they cannot change its total.

Equality requires $\mathbf E\cdot\mathbf n=E_{\max}$ over the whole surface, apart from sets of zero area such as edges. Any face with a weaker outward field lowers the capacity below the bound.

## Derivation 2: vary the potential

This route does not start from Gauss's law. Its premise is Dirichlet's principle for electrostatics. Write $\mathbf E=-\nabla\varphi$. Among all continuous, piecewise smooth potentials $\psi$ that have the same values as $\varphi$ on the boundary of $\Omega$, the actual potential $\varphi$ minimises

$$G[\psi]=\int_\Omega\left(\frac{\varepsilon}{2}|\nabla\psi|^2-\rho\,\psi\right)dV ,$$

with $\rho$ held fixed.

**Step 1: the first-order change vanishes.** Let $\eta$ be a continuous, piecewise smooth function that is zero on the boundary and not zero throughout $\Omega$. Insert $\psi=\varphi+\lambda\eta$ with a real number $\lambda$:

$$G[\varphi+\lambda\eta]=G[\varphi]+\lambda A+\lambda^2B,$$

$$A=\int_\Omega(\varepsilon\nabla\varphi\cdot\nabla\eta-\rho\,\eta)\,dV,\qquad B=\frac12\int_\Omega\varepsilon|\nabla\eta|^2\,dV>0 .$$

If $A$ were not zero, the choice $\lambda=-A/(2B)$ would lower $G$ by $A^2/(4B)$, against the premise. Hence $A=0$, and

$$\int_\Omega\rho\,\eta\,dV=\int_\Omega\varepsilon\nabla\varphi\cdot\nabla\eta\,dV. \tag{1}$$

**Step 2: choose a function that counts the charge.** Let $s(\mathbf r)$ be the distance from a point in $\Omega$ to the boundary. For a small length $\delta$ take

$$\eta(\mathbf r)=\min\!\left(1,\frac{s(\mathbf r)}{\delta}\right).$$

This function is 1 in the interior and falls linearly to 0 across a layer of thickness $\delta$ just inside the surface. Its gradient vanishes outside the layer. Within the layer, $\nabla\eta=-\mathbf m/\delta$, where the unit vector $\mathbf m$ points towards the nearest boundary point. Points with several nearest boundary points fill no volume.

Since $\nabla\varphi=-\mathbf E$, the two minus signs cancel and (1) becomes

$$\int_\Omega\rho\,\eta\,dV=\frac{1}{\delta}\int_{\text{layer}}\varepsilon\,\mathbf E\cdot\mathbf m\,dV. \tag{2}$$

**Step 3: bound the layer integral.** Take the surface to be piecewise smooth without cusps, and the field to be continuous up to it. When the nearest boundary point $\mathbf p$ lies on a smooth part, $\mathbf m$ is the outward normal at $\mathbf p$. Then

$$\mathbf E(\mathbf r)\cdot\mathbf m\le E_{\max}+\omega(\delta),$$

where $\omega(\delta)$ is the largest change of the field between two points of the closed region at most $\delta$ apart. By uniform continuity, $\omega(\delta)\to0$ as $\delta\to0$.

Nearest points can also lie on inward-pointing edges or corners. The layer points belonging to them fill a volume of at most $C\delta^2$ with a constant $C$. In a box this volume is zero. With $M$ the largest field magnitude in $\Omega$ and $V_\delta$ the volume of the layer,

$$\int_\Omega\rho\,\eta\,dV\le\varepsilon\,[E_{\max}+\omega(\delta)]\,\frac{V_\delta}{\delta}+\varepsilon MC\delta. \tag{3}$$

**Step 4: let the layer shrink.** The volume of a thin layer divided by its thickness tends to the surface area. For a box with edges $d$, $\ell$ and $t$ this can be seen directly:

$$\frac{V_\delta}{\delta}=\frac{d\ell t-(d-2\delta)(\ell-2\delta)(t-2\delta)}{\delta}\;\longrightarrow\;2(d\ell+dt+\ell t)=S .$$

On the left of (3), $\eta$ differs from 1 in the layer alone. For a bounded charge density the missing charge is at most $V_\delta$ times the largest $|\rho|$, which tends to zero. The left side therefore tends to $Q$, and (3) becomes

$$Q\le\varepsilon E_{\max}S,\qquad\text{so}\qquad N\le\frac{\varepsilon E_{\max}S}{q}.$$

**A check of sign and factor.** Take a one-dimensional slab with uniform $\rho$, walls at $x=\pm t/2$ and a field that vanishes at $x=0$. Then $\varepsilon E=\rho x$. Per unit wall area, the left side of (2) is a plateau of width $t-2\delta$ plus two ramps of average height one half:

$$\rho\,(t-2\delta)+2\rho\,\frac{\delta}{2}=\rho\,(t-\delta).$$

The right side is

$$\frac{2}{\delta}\int_{t/2-\delta}^{t/2}\rho x\,dx=\frac{\rho}{\delta}\left[\frac{t^2}{4}-\left(\frac t2-\delta\right)^2\right]=\rho\,(t-\delta).$$

The two sides agree at every $\delta\le t/2$, and for $\delta\to0$ both give the full charge $\rho t$.

## Your slab in numbers

Let $d$ be the depth, $\ell$ the length and $t$ the distance between the broad walls. The full surface has two faces of each kind:

$$S=2(d\ell+dt+\ell t).$$

| Quantity | Value |
|---|---|
| Surface area $S$ | 7.60 µm² |
| Electrons per unit area, $\varepsilon E_{\max}/q$ | 1.99 × 10⁴ per µm² |
| Upper bound on $N$ | 1.51 × 10⁵ |
| Your target | 200000 |

The inequality can also be read backwards. For a wanted capacity $N$, the largest outward field on the surface is at least $qN/(\varepsilon S)$. Your target would need at least 3.97 × 10⁵ V/cm somewhere on the slab, which is above your limit. In this model a new profile cannot cure that. A larger surface or a higher permitted field is needed.

## How close can a profile get?

**Uniform doping, flux through the broad walls.** Suppose that the field runs straight from the midplane to the two broad walls and that no flux leaves through the four narrow faces. With uniform net donor density $N_D$, the wall field is $qN_Dt/(2\varepsilon)$. Setting it to $E_{\max}$ gives

$$N_D=\frac{2\varepsilon E_{\max}}{qt},\qquad N=N_Dd\ell t=\frac{2\varepsilon E_{\max}d\ell}{q}.$$

For your slab this means a density of 1.99 × 10¹⁷ cm⁻³ and a capacity of 1.19 × 10⁵ electrons, a fraction 0.789 of the bound. The missing part is the share of the narrow faces in $S$. The midplane lies above the walls in potential by

$$\int_0^{t/2}E_{\max}\frac{2x}{t}\,dx=\frac{E_{\max}t}{4},$$

which is 1.50 V.

**An arrangement that reaches the bound.** Let the potential inside the slab be

$$\varphi(\mathbf r)=E_{\max}\,s(\mathbf r),$$

with $s$ again the distance to the nearest face, and let $\varphi=0$ outside. The field inside has magnitude $E_{\max}$ and points straight at the nearest face. Just outside the surface, a sheet of ionised acceptors with charge $-\varepsilon E_{\max}$ per unit area ends the field.

The donors that support this potential sit on the sheets where two faces are equally near. Add up their charge for $t\le\ell\le d$:

- **Middle sheet.** Its area is $(d-t)(\ell-t)$. The field points away from it on both sides, so its charge per unit area is $2\varepsilon E_{\max}$.
- **Oblique sheets.** One sheet starts from each of the twelve edges, at equal angles to the two faces that meet there. The normal field jumps by $\sqrt2\,E_{\max}$ across it. At distance $s$ from both faces, a strip of the sheet has width $\sqrt2\,ds$ and length $a-2s$, where $a$ is the length of the edge. The strip carries the charge $2\varepsilon E_{\max}(a-2s)\,ds$, and $s$ runs from 0 to $t/2$.

There are four edges of each length, so

$$\frac{Q}{\varepsilon E_{\max}}=2(d-t)(\ell-t)+8\int_0^{t/2}\big[(d-2s)+(\ell-2s)+(t-2s)\big]\,ds .$$

The integral term equals $4t(d+\ell+t)-6t^2$. Expanding the first term and adding,

$$\frac{Q}{\varepsilon E_{\max}}=2d\ell+2dt+2\ell t=S .$$

This donor arrangement holds exactly $N=\varepsilon E_{\max}S/q$. The constant in the bound therefore cannot be lowered for your slab, even if the magnitude of the field, and not merely its outward component, is limited to $E_{\max}$. The price is potential depth: the middle sheet lies $E_{\max}t/2$ above the surface, or 3 V, twice the value for the uniform slab.

## What each route assumes

**Both routes** need the following:

- The region is free of mobile carriers when empty, and the dopants keep their charge during filling.
- The field limit holds in the empty state, on the inner side of the boundary, where the permittivity has the single value $\varepsilon$.
- $S$ is the boundary of the storage region itself. If a larger surface also encloses an acceptor charge $-qN_{\text{out}}$, the flux through it measures $N-N_{\text{out}}$, and the bound then applies to that difference.
- $N$ is counted up to neutrality. If filling stops earlier, the stored number is smaller and obeys the same bound.

**Derivation 1** adds Gauss's law and enough smoothness for the divergence theorem. It uses the relation $\mathbf D=\varepsilon\mathbf E$ between displacement and field at the surface alone, because the law can be written as $\nabla\cdot\mathbf D=\rho$ inside. It does not need a potential, so it also covers fields that change in time.

**Derivation 2** adds Dirichlet's principle. This requires a static field with a potential and a linear, isotropic dielectric throughout $\Omega$, since $G$ is quadratic in $\nabla\psi$ with a scalar $\varepsilon$. The limiting step further uses a bounded charge density, a field continuous up to the surface, and a piecewise smooth surface without cusps. The ideal donor sheets above lie outside these smoothness premises, which is why their charge was summed directly.

Neither route assumes a particular doping profile, a one-dimensional field or an equipotential surface.